# Why a nearby metal shifts a monolayer defect's charge levels oppositely: a program that tests the result

```python
# Result under test: a metal at distance h changes the energy of a defect of
# charge q by -q^2 W, so the level eps(q/q-1) = E(q-1) - E(q) moves by
# (2q-1) W: (+/0) goes up by W and (0/-) goes down by W.
# Without layer screening W = k/(4h), k = e^2/(4 pi eps0).
# A layer of screening length r0 reduces W; for small r0/h the factor is
# 1 - 7 r0/(8h).  Lengths are in nm and energies in eV unless stated.
# In the integrals q denotes the in-plane wave number in 1/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.special import ellipk
from pyscf import gto, scf

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]


def image_shift(h, r0=0.0, width=0.0, metal_length=0.0):
    """W for a sheet; optional in-plane Gaussian width and metal screening."""
    def integrand(x):
        q = x / h
        reflection = 1.0
        if metal_length > 0:
            inside = np.sqrt(q**2 + 1 / metal_length**2)
            reflection = (inside - q) / (inside + q)
        image = reflection * np.exp(-2 * x)
        screening = (1 + r0 * q) * (1 + r0 * q * (1 - image))
        return image * np.exp(-(q * width)**2) / screening
    value = quad(integrand, 0, 30, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return k * value / (2 * h)


# ---- Conducting disc: minimize the electrostatic energy of ring charges ----
# Unit charge at unit height; energies in units of k/h.
ring_width, disc_radius = 0.05, 30.0
radius = np.arange(ring_width / 2, disc_radius, ring_width)
total = radius[:, None] + radius[None, :]
modulus = 4 * radius[:, None] * radius[None, :] / total**2
np.fill_diagonal(modulus, 0.0)
ring_potential = 2 * ellipk(modulus) / (np.pi * total)
self_potential = (np.log(16 * radius / ring_width) + 1) / (np.pi * radius)
np.fill_diagonal(ring_potential, self_potential)
from_charge = 1 / np.sqrt(radius**2 + 1)
induced = np.linalg.solve(ring_potential, -from_charge)
attraction = from_charge @ induced
charging_cost = 0.5 * induced @ ring_potential @ induced
disc_energy = attraction + charging_cost
# Ring discretization and finite disc radius leave errors below one percent.
assert abs(attraction + 0.5) < 0.005
assert abs(charging_cost - 0.25) < 0.0025
assert abs(disc_energy + 0.25) < 0.0025


# ---- Quantum charge distribution: fluorine atom and ions near a metal ----
def mirror_signs(mol):
    """Sign of each spherical basis function under z -> -z."""
    signs = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        if l == 1:
            block = [1, 1, -1]
        else:
            block = [(-1)**(l + abs(m)) for m in range(-l, l + 1)]
        signs += block * mol.bas_nctr(shell)
    return np.array(signs, dtype=float)


def atom_energy_changes(basis, h):
    """Energy change (eV) caused by the metal for charges 2, 1, 0, -1."""
    height = h / bohr
    image_place = (0.0, 0.0, -2 * height)
    pair = gto.M(atom=[["F", (0, 0, 0)], ["F", image_place]],
                 basis=basis, unit="Bohr", verbose=0)
    half = pair.nbas // 2
    cross = pair.intor("int2e", shls_slice=(0, half, 0, half,
                                            half, 2 * half, half, 2 * half))
    changes = {}
    for charge, spin in ((2, 3), (1, 2), (0, 1), (-1, 0)):
        mol = gto.M(atom=[["F", (0, 0, 0)]], basis=basis, unit="Bohr",
                    charge=charge, spin=spin, verbose=0)
        n = mol.nao_nr()
        cross_matrix = cross.reshape(n * n, n * n)
        signs = mirror_signs(mol)
        assert len(signs) == n
        free = scf.UHF(mol)
        free.conv_tol, free.max_cycle = 1e-9, 100
        free.kernel()
        assert free.converged
        nuclear_charge = float(mol.atom_charge(0))
        with mol.with_rinv_origin(image_place):
            nuclear_image = nuclear_charge * mol.intor("int1e_rinv")
        core = free.get_hcore() + nuclear_image
        near = scf.UHF(mol)
        near.conv_tol, near.max_cycle = 1e-9, 100

        def potential(mol_arg=None, dm=None, *args, **kwargs):
            if dm is None:
                dm = near.make_rdm1()
            dm = np.asarray(dm)
            coulomb, exchange = near.get_jk(mol, dm)
            mirrored = (dm[0] + dm[1]) * np.outer(signs, signs)
            image = (cross_matrix @ mirrored.ravel()).reshape(n, n)
            return coulomb[0] + coulomb[1] - exchange - image

        near.get_hcore = lambda *args: core
        near.get_veff = potential
        near.energy_nuc = lambda *args: -nuclear_charge**2 / (4 * height)
        near.kernel(dm0=np.asarray(free.make_rdm1()))
        assert near.converged
        changes[charge] = (near.e_tot - free.e_tot) * hartree
    return changes


h = 1.5
bare = k / (4 * h)
atom_shifts = {}
for basis in ("aug-cc-pvdz", "aug-cc-pvtz"):
    change = atom_energy_changes(basis, h)
    atom_shifts[basis] = np.array([change[1] - change[2],
                                   change[0] - change[1],
                                   change[-1] - change[0]])
    # Small multipole and polarization energies remain at this distance.
    assert abs(change[0]) < 0.001
    assert np.all(abs(atom_shifts[basis] - bare * np.array([3, 1, -1])) < 0.002)
atom_best = atom_shifts["aug-cc-pvtz"]
neutral_change = change[0]
basis_change = np.max(abs(atom_best - atom_shifts["aug-cc-pvdz"]))
assert basis_change < 0.001


# ---- Dielectric slab: Poisson equation by finite elements ----
def potential_at_charge(q, length, eps_par, eps_z, source, metal):
    """q/(2 pi) times the potential of a unit charge at the source node."""
    diagonal_part = eps_z / length + eps_par * q**2 * length / 3
    neighbour = -eps_z / length + eps_par * q**2 * length / 6
    diagonal = np.zeros(len(length) + 1)
    diagonal[:-1] += diagonal_part
    diagonal[1:] += diagonal_part
    diagonal[-1] += q
    if metal:
        diagonal, neighbour, source = diagonal[1:], neighbour[1:], source - 1
    else:
        diagonal[0] += q
    banded = np.zeros((2, len(diagonal)))
    banded[0, 1:], banded[1] = neighbour, diagonal
    load = np.zeros(len(diagonal))
    load[source] = 2 * q
    return solveh_banded(banded, load)[source]


def slab_shift(h, r0, thickness, eps_z_layer):
    n_gap, n_layer = 600, 40
    layer = np.full(n_layer, thickness / n_layer)
    gap = np.full(n_gap, (h - thickness / 2) / n_gap)
    eps_par = np.full(n_layer, 1 + 2 * r0 / thickness)
    eps_z = np.full(n_layer, eps_z_layer)
    nodes, weights = np.polynomial.legendre.leggauss(48)
    top = 12 / h
    integral = 0.0
    for q, weight in zip((nodes + 1) * top / 2, weights * top / 2):
        free = potential_at_charge(q, layer, eps_par, eps_z,
                                   n_layer // 2, False)
        near = potential_at_charge(q, np.r_[gap, layer],
                                   np.r_[np.ones(n_gap), eps_par],
                                   np.r_[np.ones(n_gap), eps_z],
                                   n_gap + n_layer // 2, True)
        integral += weight * (free - near)
    return k * integral / 2


r0 = 0.7
W = image_shift(h, r0)
thin_slab = slab_shift(h, r0, 0.01, 1.0)
# The slab has small finite thickness, hence the half-percent tolerance.
assert abs(thin_slab / W - 1) < 0.005
assert abs(image_shift(h) / bare - 1) < 1e-8
small_ratio = 0.001
coefficient = (1 - image_shift(h, small_ratio * h) / bare) / small_ratio
# The next order in r0/h contributes about one part in a thousand here.
assert abs(coefficient - 7 / 8) < 0.002

# ---- Worked example: levels and charge state ----
work_function, plus_free, minus_free = 5.0, -5.05, -2.0
fermi = -work_function
plus_near, minus_near = plus_free + W, minus_free - W
margin = plus_near - fermi
assert plus_free < fermi < plus_near
assert fermi < minus_near

# ---- Sizes of neglected effects ----
metal_length, defect_width = 0.05, 0.2
thickness, eps_normal = 0.33, 3.0
metal_effect = image_shift(h, r0, metal_length=metal_length) - W
width_effect = image_shift(h, r0, width=defect_width) - W
thickness_effect = slab_shift(h, r0, thickness, eps_normal) - W
debye = 1e-21 / const.c / const.e * 1e9
dipole_effect = k * debye / (4 * h**2)
step = 1e-3
force = (image_shift(h - step, r0) - image_shift(h + step, r0)) / (2 * step)
rigidity, blister_radius = 1.0, 5.0
stiffness = 16 * np.pi * rigidity / blister_radius**2
deflection = force / stiffness
relaxation = force**2 / (2 * stiffness)
density_cm2 = 1e10
neighbour_effect = 4 * np.pi * k * density_cm2 * 1e-14 * h
neglected = sum(abs(x) for x in (metal_effect, width_effect, thickness_effect,
                                 dipole_effect, relaxation, neighbour_effect))
assert neglected < margin
temperature = 300.0
thermal = const.k * temperature / const.e
ratio_free = np.exp((plus_free - fermi) / thermal)
ratio_near = np.exp(margin / thermal)
decay = np.sqrt(2 * const.m_e * work_function * const.e) / const.hbar * 1e-9
attempt_energy = 1.0
tunnel_width = attempt_energy * np.exp(-2 * decay * h)
tunnel_time = const.hbar / const.e / tunnel_width

print(f"k = e^2/(4 pi eps0): {k:.5f} eV nm")
print("Conducting disc, unit charge (energies in k/h)")
print(f"  attraction to induced charge: {attraction:.4f}")
print(f"  cost of induced charge: {charging_cost:.4f}")
print(f"  total: {disc_energy:.4f}")
print(f"Fluorine test at h = {h:.1f} nm, no layer")
print(f"  k/(4h): {bare:.4f} eV")
print(f"  shift of (2+/+): {atom_best[0]:+.4f} eV")
print(f"  shift of (+/0): {atom_best[1]:+.4f} eV")
print(f"  shift of (0/-): {atom_best[2]:+.4f} eV")
print(f"  neutral energy change: {neutral_change:.1e} eV")
print(f"  largest basis change, DZ to TZ: {basis_change:.1e} eV")
print(f"Layer example: h = {h:.1f} nm, r0 = {r0:.1f} nm")
print(f"  W from sheet formula: {W:.4f} eV")
print(f"  W from thin slab: {thin_slab:.4f} eV")
print(f"  W / [k/(4h)]: {W / bare:.3f}")
print(f"  fitted first-order coefficient: {coefficient:.4f}")
print(f"  electron's own image: {-W:+.4f} eV")
print(f"  image of positive defect: {2 * W:+.4f} eV")
print(f"  metal Fermi energy: {fermi:.3f} eV")
print(f"  (+/0), free and near: {plus_free:.3f}, {plus_near:.3f} eV")
print(f"  (0/-), free and near: {minus_free:.3f}, {minus_near:.3f} eV")
print(f"  separation, free: {minus_free - plus_free:.3f} eV")
print(f"  separation, near: {minus_near - plus_near:.3f} eV")
print(f"  (+/0) above Fermi energy, near: {margin:.3f} eV")
print("h (nm), k/(4h) (eV), W (eV), W/[k/(4h)]")
for distance in (0.5, 1.0, 1.5, 3.0, 5.0, 10.0, 30.0):
    simple, screened = k / (4 * distance), image_shift(distance, r0)
    print(f"  {distance:4.1f}  {simple:.4f}  {screened:.4f}"
          f"  {screened / simple:.3f}")
print("Neglected effects: change of W or energy size")
print(f"  metal screening {metal_length:.2f} nm: {metal_effect:+.4f} eV")
print(f"  in-plane Gaussian defect width {defect_width:.1f} nm: {width_effect:+.4f} eV")
print(f"  thickness {thickness:.2f} nm, normal eps {eps_normal:.0f}: "
      f"{thickness_effect:+.4f} eV")
print(f"  normal dipole of 1 debye, no layer screening: {dipole_effect:.4f} eV")
print(f"  blister radius {blister_radius:.0f} nm, "
      f"rigidity {rigidity:.0f} eV")
print(f"  deflection: {deflection:.3f} nm; energy: {relaxation:.4f} eV")
print(f"  mean effect of random like-charged neighbours {density_cm2:.0e} cm^-2: "
      f"{neighbour_effect:.4f} eV")
print(f"  sum of magnitudes: {neglected:.4f} eV")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print(f"  positive/neutral ratio, free level: {ratio_free:.3f}")
print(f"  positive/neutral ratio, near metal: {ratio_near:.1f}")
print(f"  near metal, neutral spin doublet: {ratio_near / 2:.1f}")
print(f"Tunnelling attempt energy: {attempt_energy:.1f} eV")
print(f"  level width, flat barrier: {tunnel_width:.1e} eV")
print(f"  equilibration time, flat barrier (image and defect attraction shorten it): {tunnel_time:.1e} s")
print("all tests passed")
```

Printed output:

```
k = e^2/(4 pi eps0): 1.43996 eV nm
Conducting disc, unit charge (energies in k/h)
  attraction to induced charge: -0.5006
  cost of induced charge: 0.2503
  total: -0.2503
Fluorine test at h = 1.5 nm, no layer
  k/(4h): 0.2400 eV
  shift of (2+/+): +0.7200 eV
  shift of (+/0): +0.2400 eV
  shift of (0/-): -0.2400 eV
  neutral energy change: -2.7e-08 eV
  largest basis change, DZ to TZ: 1.0e-05 eV
Layer example: h = 1.5 nm, r0 = 0.7 nm
  W from sheet formula: 0.1794 eV
  W from thin slab: 0.1794 eV
  W / [k/(4h)]: 0.747
  fitted first-order coefficient: 0.8737
  electron's own image: -0.1794 eV
  image of positive defect: +0.3588 eV
  metal Fermi energy: -5.000 eV
  (+/0), free and near: -5.050, -4.871 eV
  (0/-), free and near: -2.000, -2.179 eV
  separation, free: 3.050 eV
  separation, near: 2.691 eV
  (+/0) above Fermi energy, near: 0.129 eV
h (nm), k/(4h) (eV), W (eV), W/[k/(4h)]
   0.5  0.7200  0.3893  0.541
   1.0  0.3600  0.2435  0.676
   1.5  0.2400  0.1794  0.747
   3.0  0.1200  0.1015  0.846
   5.0  0.0720  0.0647  0.898
  10.0  0.0360  0.0340  0.944
  30.0  0.0120  0.0118  0.980
Neglected effects: change of W or energy size
  metal screening 0.05 nm: -0.0045 eV
  in-plane Gaussian defect width 0.2 nm: -0.0009 eV
  thickness 0.33 nm, normal eps 3: +0.0050 eV
  normal dipole of 1 debye, no layer screening: 0.0033 eV
  blister radius 5 nm, rigidity 1 eV
  deflection: 0.046 nm; energy: 0.0022 eV
  mean effect of random like-charged neighbours 1e+10 cm^-2: 0.0027 eV
  sum of magnitudes: 0.0186 eV
Thermal energy at 300 K: 0.0259 eV
  positive/neutral ratio, free level: 0.145
  positive/neutral ratio, near metal: 149.2
  near metal, neutral spin doublet: 74.6
Tunnelling attempt energy: 1.0 eV
  level width, flat barrier: 1.2e-15 eV
  equilibration time, flat barrier (image and defect attraction shorten it): 5.5e-01 s
all tests passed
```
